# Warm-electron mobility and energy relaxation: acoustic and ionized-impurity scattering: test program

```python
"""
Warm-electron mobility: mu = mu0*(1 + beta*E^2), mu = drift velocity / field.
Results under test, for acoustic energy loss and nondegenerate electrons:
  acoustic momentum loss: beta = -(3 pi/8)(1-ln 2)(mc/ma)(mu0/s)^2
  ideal impurity momentum loss: beta = (33 pi/256)(mc/ma) mu_i mu_ac/s^2
  electron-temperature limit: beta = (2 e mu0 tauE/3kT) dln(mu)/dln(Te)
x = energy/kT, u = sqrt(x), tau_ac = tau0/u, t = tau/tau0.
mc = conductivity mass, ma = arithmetic mean mass, s = sound speed.
G = (e E tau0)^2/(3 mc ma s^2) is the dimensionless heating strength.
The independent solver uses actual phonon jumps, not energy diffusion.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import gamma, gammaincc


def integrate(y, grid):
    return np.sum((y[1:] + y[:-1]) * np.diff(grid)) / 2


def diffusion_response(t_of_x):
    """Weak-field response per G from the derived tail-probability formula."""
    u = np.linspace(1e-5, 8.0, 40001)
    x = u**2
    t = t_of_x(x)
    density = 2 * u**4 * t * np.exp(-x)
    cumulative = cumulative_trapezoid(density, u, initial=0)
    total = cumulative[-1]
    tail_current = (total - cumulative - u**3*t*np.exp(-x)) / total
    kernel = tail_current - gammaincc(1.5, x)
    beta = integrate(2*t*kernel, u)
    energy = integrate(2*t*u**3*np.exp(-x), u) / gamma(1.5)
    exponent = integrate(x*density, u)/total - 2.5
    beta_temperature = total/2 * exponent
    return dict(mobility=total/gamma(2.5), beta=beta, energy=energy,
                exponent=exponent, beta_temperature=beta_temperature)


def gauss(lower, upper, count):
    z, w = np.polynomial.legendre.leggauss(count)
    return lower + (upper-lower)*(z+1)/2, w*(upper-lower)/2


def phonon_response(a, t_of_x, temperature_only=False):
    """Weak-field response per G from golden-rule phonon jumps.
    a = sqrt(2 m s^2/kT); phonon energy/kT = a*y, y = scaled wavevector.
    Expansion functions describe the relative change of the distribution.
    """
    powers = [2] if temperature_only else [1, 2, 3, 4, 5, 6]

    def functions(u):
        values = [u**n for n in powers]
        if not temperature_only:
            values.append(np.log(u+a))
        return np.array(values)

    def slopes(u):
        values = [n*u**(n-1) for n in powers]
        if not temperature_only:
            values.append(1/(u+a))
        return np.array(values)

    size = len(powers) + (0 if temperature_only else 1)
    collision = np.zeros((size, size))
    for lower, upper in [(a/2, 4.5*a), (4.5*a, 7.5)]:
        u, wu = gauss(lower, upper, 160)
        z, wz = gauss(0, 1, 60)
        reach = 2*u-a
        y = reach[:, None]*z
        final_u = np.sqrt(np.maximum(u[:, None]**2-a*y, 0))
        change = functions(final_u)-functions(u)[:, :, None]
        emission = (a/4)*y**2/u[:, None]/(-np.expm1(-a*y))
        weight = (wu*2*u**2*np.exp(-u**2)*reach)[:, None]*wz*emission
        collision += np.einsum('iab,jab,ab->ij', change, change, weight)
    collision /= a**2
    u, wu = gauss(0, 7.5, 400)
    basis, slope, t = functions(u), slopes(u), t_of_x(u**2)
    maxwell = np.exp(-u**2)
    source = slope @ (wu*u**3*t*maxwell)
    coefficients = np.linalg.solve(collision, source)
    phi, dphi = coefficients @ basis, coefficients @ slope
    norm = np.sum(wu*2*u**4*t*maxwell)
    current = np.sum(wu*(2*u**4*phi-u**3*dphi)*t*maxwell)/norm
    equilibrium = wu*2*u**2*maxwell/gamma(1.5)
    beta = current-np.sum(equilibrium*phi)
    energy = np.sum(equilibrium*(u**2-1.5)*phi)
    return beta, energy, collision


def acoustic(x):
    return 1/np.sqrt(x)


def impurity(x):
    return x**1.5


# Pure scattering laws: derived coefficients against actual phonon jumps
ac, imp = diffusion_response(acoustic), diffusion_response(impurity)
closed_ac, closed_imp = -2*(1-np.log(2)), 33/8
for law, response, closed, energy, thermal in [
        (acoustic, ac, closed_ac, 1.0, -0.25),
        (impurity, imp, closed_imp, 3.75, 4.5)]:
    assert abs(response['beta']/closed-1) < 1e-3
    assert abs(response['energy']/energy-1) < 1e-3
    # Finite phonon energy leaves small corrections at a = 0.05.
    jump = phonon_response(0.05, law)
    assert abs(jump[0]/closed-1) < 0.02
    assert abs(jump[1]/energy-1) < 0.02
    jump_temperature = phonon_response(0.05, law, True)
    assert abs(jump_temperature[0]/thermal-1) < 0.02
    assert abs(response['beta_temperature']/thermal-1) < 1e-3
    # Linear cooling rate of a heated Maxwellian fixes tauE.
    assert abs(jump_temperature[2][0, 0]/2-1) < 0.02

# Sign of the response kernel at every sampled energy
x_test = np.linspace(0.02, 15, 300)
for r in [-0.9, -0.5, -0.1, 0.3, 1.5]:
    kernel = gammaincc(r+1.5, x_test)-gammaincc(1.5, x_test)
    assert np.all(kernel*np.sign(r) > 0)


def finite_field_ratio(p):
    """Acoustic mobility ratio from the full finite-field distribution."""
    def moment(n):
        def integrand(u):
            return 2*u**(n+1)*np.exp(-u*u+p*np.log(u*u+p))
        edges = [0, 0.01, 0.1, 1, 8]
        return sum(quad(integrand, lo, hi, epsabs=1e-12, epsrel=1e-11)[0]
                   for lo, hi in zip(edges[:-1], edges[1:]))
    return moment(0)/moment(1)*gamma(1.5)


assert abs((finite_field_ratio(1e-4)-1)/1e-4/closed_ac-1) < 0.01

# Rough round parameters, regime of lightly doped n-type germanium
T, sound, mu_ac = 30.0, 5400.0, 15.0
ml, mt, eps_r = 1.6, 0.08, 16.0
donor_meV, density = 10.0, 1e20
e, hbar, kT = sc.e, sc.hbar, sc.k*T
mc = 3/(1/ml+2/mt)*sc.m_e
ma = (ml+2*mt)/3*sc.m_e
md = (ml*mt**2)**(1/3)*sc.m_e
tau0 = mu_ac*mc/e*3*np.sqrt(np.pi)/4
G_per_E2 = (e*tau0)**2/(3*mc*ma*sound**2)
tauE = 3*np.sqrt(np.pi)*kT*tau0/(16*ma*sound**2)
tauE_no_ee = ac['energy']*G_per_E2*kT/(e*mu_ac)

# Ellipsoid averages: unit energy, field equally inclined to principal axes
rng = np.random.default_rng(4)
n1, n2 = rng.normal(size=(2, 200000, 3))
n1 /= np.linalg.norm(n1, axis=1)[:, None]
n2 /= np.linalg.norm(n2, axis=1)[:, None]
masses = np.array([mt, mt, ml])*sc.m_e
p1, p2 = n1*np.sqrt(2*masses), n2*np.sqrt(2*masses)
velocity = np.sum(p1/masses, axis=1)/np.sqrt(3)
assert abs(np.mean(np.sum((p1-p2)**2, axis=1))/(4*ma)-1) < 0.02
assert abs(np.mean(velocity**2)/(2/(3*mc))-1) < 0.02

# Dimensional coefficients and their relation to energy relaxation
beta_ac = -(3*np.pi/8)*(1-np.log(2))*(mc/ma)*(mu_ac/sound)**2
beta_ac_ee = -e*mu_ac*tauE/(3*kT)
assert abs(G_per_E2*ac['beta']/beta_ac-1) < 1e-3
assert abs(G_per_E2*ac['beta_temperature']/beta_ac_ee-1) < 1e-3
weak_imp = diffusion_response(lambda x: 0.01*x**1.5)
mu_test = e*tau0/mc*weak_imp['mobility']
beta_test = 33*np.pi/256*(mc/ma)*mu_test*mu_ac/sound**2
assert abs(G_per_E2*weak_imp['beta']/beta_test-1) < 1e-3


def coulomb_time(number, x):
    energy = x*kT
    radius = e**2/(4*np.pi*sc.epsilon_0*eps_r*2*energy)
    cutoff = number**(-1/3)/2
    section = 2*np.pi*radius**2*np.log1p((cutoff/radius)**2)
    return 1/(number*np.sqrt(2*energy/md)*section)


# Direct angular integral for screened-by-cutoff Rutherford scattering
R_over_b = 0.2
angle_min = 2*np.arctan(R_over_b)
section_direct = quad(lambda q: 2*np.pi*np.sin(q)*(1-np.cos(q))
                      / (4*np.sin(q/2)**4), angle_min, np.pi)[0]
assert abs(section_direct/(2*np.pi*np.log1p(R_over_b**-2))-1) < 1e-8


def mixed_law(number):
    return lambda x: 1/(np.sqrt(x)+tau0/coulomb_time(number, x))


ion_cm3 = [1e14, 1e15, 1e16]
mixed = [diffusion_response(mixed_law(n*1e6)) for n in ion_cm3]
jump_mixed = phonon_response(0.05, mixed_law(1e22))[0]
assert abs(jump_mixed/mixed[-1]['beta']-1) < 0.03
assert mixed[-1]['beta'] > 0 and mixed[-1]['beta_temperature'] > 0


def crossing(key):
    return 10**brentq(lambda logn: diffusion_response(
        mixed_law(10**logn*1e6))[key], 13, 16, xtol=1e-4)


zero_no_ee, zero_ee = crossing('beta'), crossing('beta_temperature')
assert phonon_response(0.05, mixed_law(zero_no_ee*1e6/3))[0] < 0
assert phonon_response(0.05, mixed_law(zero_no_ee*1e6*3))[0] > 0

# Sizes of neglected effects, using rough phonon couplings
# The finite-phonon factors change only the energy exchange, at fixed tau.
# Smooth expansion functions miss part of the slow-electron response:
# a fine energy grid gives about 1.09 for the acoustic factor.
# Finite phonon energies also lengthen the acoustic tau, which at fixed
# coupling shifts the acoustic beta back by a similar amount.
a_example = np.sqrt(2*ma*sound**2/kT)
inelastic_ac = phonon_response(a_example, acoustic)[0]/closed_ac
inelastic_mix = phonon_response(a_example, mixed_law(1e22))[0]
inelastic_mix /= mixed[-1]['beta']
acoustic_loss = 1.5*kT/tauE


def optical_loss(phonon_meV, coupling_eV_cm, final_valleys):
    phonon = phonon_meV*1e-3*e
    w, omega = phonon/kT, phonon/hbar
    coupling = coupling_eV_cm*100*e
    prefactor = final_valleys*coupling**2*md**1.5
    prefactor /= np.sqrt(2)*np.pi*5300*hbar**3*omega
    mean_root = 2/np.sqrt(np.pi)*quad(
        lambda x: np.sqrt(x*(x+w))*np.exp(-x), 0, np.inf)[0]
    return phonon*prefactor*np.sqrt(kT)*mean_root*w/np.expm1(w)


optical_fraction = optical_loss(37, 5.5e8, 1)/acoustic_loss
intervalley_fraction = optical_loss(28, 3e8, 3)/acoustic_loss
ee_density = 10**brentq(lambda logn: coulomb_time(
    10**logn*1e6, 1.5)/tauE-1, 9, 16)
Nc = 8*(md*kT/(2*np.pi*hbar**2))**1.5
ionization = Nc/2*np.exp(-donor_meV*1e-3*e/kT)
free = (-ionization+np.sqrt(ionization**2+4*ionization*density))/2
inverse_masses = np.array([1/ml]+[1/(9*ml)+8/(9*mt)]*3)
spread = np.mean(inverse_masses**2)/np.mean(inverse_masses)**2

print(f"lattice temperature = {T:.0f} K; kT = {kT/e*1e3:.3f} meV")
print(f"longitudinal, transverse mass = {ml:.2f}, {mt:.2f} m_e")
print(f"conductivity, arithmetic mass = {mc/sc.m_e:.4f}, {ma/sc.m_e:.4f} m_e")
print(f"sound speed = {sound/1000:.2f} km/s; permittivity = {eps_r:.1f}")
print(f"acoustic mobility = {mu_ac*1e4:.0f} cm2/Vs")
print(f"acoustic tau at energy kT = {tau0*1e12:.3f} ps")
print(f"tauE, strong e-e exchange = {tauE*1e12:.2f} ps")
print(f"tauE, no e-e exchange = {tauE_no_ee*1e12:.2f} ps")
print(f"acoustic beta, no e-e = {beta_ac*1e4:.5e} cm2/V2")
print(f"acoustic beta, strong e-e = {beta_ac_ee*1e4:.5e} cm2/V2")
print(f"acoustic beta ratio no/strong e-e = {beta_ac/beta_ac_ee:.4f}")
print(f"impurity beta ratio no/strong e-e = "
      f"{imp['beta']/imp['beta_temperature']:.4f}")
for name, item in [('acoustic', ac), ('ideal impurity', imp)]:
    effective = 1.5*item['beta']/item['energy']
    print(f"{name} dln(mu)/dln(mean energy), no e-e = {effective:.4f}")
for field in [1, 2, 5]:
    p = G_per_E2*(field*100)**2
    print(f"E = {field} V/cm: p = {p:.5f}; mobility change quadratic = "
          f"{100*beta_ac*(field*100)**2:.3f} %, full = "
          f"{100*(finite_field_ratio(p)-1):.3f} %")
heating = 2*e*mu_ac*tauE*200**2/(3*kT)*T
print(f"electron temperature rise at 2 V/cm, strong e-e = {heating:.3f} K")
for number, item in zip(ion_cm3, mixed):
    mobility = e*tau0/mc*item['mobility']*1e4
    print(f"ions {number:.0e} cm-3: mobility = {mobility:.0f} cm2/Vs")
    print(f"  beta no e-e = {item['beta']*G_per_E2*1e4:.4e} cm2/V2")
    print(f"  beta strong e-e = "
          f"{item['beta_temperature']*G_per_E2*1e4:.4e} cm2/V2")
    print(f"  dln(mu)/dln(Te) = {item['exponent']:.4f}")
print(f"zero-beta ion density, no e-e = {zero_no_ee:.3e} cm-3")
print(f"zero-beta ion density, strong e-e = {zero_ee:.3e} cm-3")
print(f"ma*s^2/kT = {ma*sound**2/kT:.4f}")
print(f"rough fixed-tau finite-phonon beta factor, acoustic = {inelastic_ac:.4f}")
print(f"rough fixed-tau finite-phonon beta factor, 1e16 ions = {inelastic_mix:.4f}")
print("rough optical: 37 meV, 5.5e8 eV/cm, 1 valley")
print(f"optical/acoustic linear energy loss = {optical_fraction:.4f}")
print("rough intervalley: 28 meV, 3e8 eV/cm, 3 valleys")
print(f"intervalley/acoustic linear energy loss = {intervalley_fraction:.4f}")
print(f"estimated e-e crossover density = {ee_density:.2e} cm-3")
print(f"donor density = {density/1e6:.1e} cm-3; binding = {donor_meV:.0f} meV")
print(f"ionized donor fraction, twofold ground level only = {free/density:.4f}")
print(f"electron density / band density of states = {free/Nc:.2e}")
print(f"[111] field, no energy exchange between valleys: heating factor = {spread:.4f}")
print("every check passed")
```

Output:

```
lattice temperature = 30 K; kT = 2.585 meV
longitudinal, transverse mass = 1.60, 0.08 m_e
conductivity, arithmetic mass = 0.1171, 0.5867 m_e
sound speed = 5.40 km/s; permittivity = 16.0
acoustic mobility = 150000 cm2/Vs
acoustic tau at energy kT = 13.273 ps
tauE, strong e-e exchange = 117.24 ps
tauE, no e-e exchange = 156.32 ps
acoustic beta, no e-e = -5.56637e-03 cm2/V2
acoustic beta, strong e-e = -2.26753e-03 cm2/V2
acoustic beta ratio no/strong e-e = 2.4548
impurity beta ratio no/strong e-e = 0.9167
acoustic dln(mu)/dln(mean energy), no e-e = -0.9206
ideal impurity dln(mu)/dln(mean energy), no e-e = 1.6500
E = 1 V/cm: p = 0.00907; mobility change quadratic = -0.557 %, full = -0.525 %
E = 2 V/cm: p = 0.03628; mobility change quadratic = -2.227 %, full = -1.896 %
E = 5 V/cm: p = 0.22675; mobility change quadratic = -13.916 %, full = -8.250 %
electron temperature rise at 2 V/cm, strong e-e = 0.544 K
ions 1e+14 cm-3: mobility = 109070 cm2/Vs
  beta no e-e = -6.4840e-04 cm2/V2
  beta strong e-e = -6.0521e-04 cm2/V2
  dln(mu)/dln(Te) = -0.1835
ions 1e+15 cm-3: mobility = 55991 cm2/Vs
  beta no e-e = 4.2418e-04 cm2/V2
  beta strong e-e = 3.6915e-04 cm2/V2
  dln(mu)/dln(Te) = 0.2181
ions 1e+16 cm-3: mobility = 16774 cm2/Vs
  beta no e-e = 2.3530e-04 cm2/V2
  beta strong e-e = 2.3969e-04 cm2/V2
  dln(mu)/dln(Te) = 0.4726
zero-beta ion density, no e-e = 2.591e+14 cm-3
zero-beta ion density, strong e-e = 3.085e+14 cm-3
ma*s^2/kT = 0.0376
rough fixed-tau finite-phonon beta factor, acoustic = 1.0640
rough fixed-tau finite-phonon beta factor, 1e16 ions = 1.0380
rough optical: 37 meV, 5.5e8 eV/cm, 1 valley
optical/acoustic linear energy loss = 0.0035
rough intervalley: 28 meV, 3e8 eV/cm, 3 valleys
intervalley/acoustic linear energy loss = 0.0672
estimated e-e crossover density = 2.34e+13 cm-3
donor density = 1.0e+14 cm-3; binding = 10 meV
ionized donor fraction, twofold ground level only = 0.9719
electron density / band density of states = 3.03e-04
[111] field, no energy exchange between valleys: heating factor = 1.2863
every check passed
```
